# Purge Counterflow and the Millionfold Density Drop in Spatial Atomic Layer Epitaxy: verification in Python

```python
"""
Result under test: purge gas flowing at speed v against a dilute precursor of
diffusivity D lowers its density over a barrier of length L by exp(-Pe),
Pe = v*L/D, when no net precursor leaves the far end. A millionfold drop then
needs Pe = ln(1e6). Leak flux into a perfect sink, compared with the flux
without purge, follows the different law Pe/(exp(Pe)-1).
Symbols: x points upstream, away from the precursor zone; h is the gap height;
w is the substrate speed towards +x; k is the removal speed at the far end.
Example: triethylgallium in nitrogen, spatial epitaxy of Ga2O3, rough inputs.
SI units are used inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigvalsh_tridiagonal
from scipy.optimize import brentq


def solve_barrier(velocity, length, removal):
    """Finite volumes with D = 1 and c(0) = 1; velocity along +x on faces.
    Returns the node densities and the flux leaving the far end."""
    cells = len(velocity)
    dx = length / cells
    forward = velocity / 2 + 1 / dx
    backward = -velocity / 2 + 1 / dx
    bands = np.zeros((3, cells))
    bands[0, 1:] = -backward[1:]
    bands[1] = backward + np.append(forward[1:], removal)
    bands[2, :-1] = -forward[1:]
    source = np.zeros(cells)
    source[0] = forward[0]
    density = solve_banded((1, 1), bands, source)
    return np.append(1.0, density), removal * density[-1]


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


# Density laws against the finite-volume solution (discretization error ~1e-5)
target = 1e-6
pe_density = np.log(1 / target)
cells = 4000
uniform = -pe_density * np.ones(cells)
sealed_density = solve_barrier(uniform, 1.0, 0.0)[0][-1]
assert close(sealed_density, target, 1e-3)
for relative_removal in (0.3, 1.0, 5.0):
    numeric = solve_barrier(uniform, 1.0, relative_removal * pe_density)[0][-1]
    formula = np.exp(-pe_density) / (
        1 + relative_removal * (1 - np.exp(-pe_density)))
    assert close(numeric, formula, 1e-3)
    assert numeric < sealed_density

# Purge inlet at x = 1 feeding equal flows in both directions
split_velocity = np.concatenate((uniform, -uniform))
split_profile, _ = solve_barrier(split_velocity, 2.0, pe_density)
split_density = split_profile[cells]
assert close(split_density, np.exp(-pe_density) / (2 - np.exp(-pe_density)),
             1e-3)


# Uneven speed along the barrier, fed by clean gas from the side
def uneven_speed(x):
    return 10 * (1 + 0.5 * np.sin(3 * x))


face_positions = (np.arange(cells) + 0.5) / cells
uneven_density = solve_barrier(-uneven_speed(face_positions), 1.0, 0.0)[0][-1]
assert close(uneven_density, np.exp(-quad(uneven_speed, 0, 1)[0]), 1e-3)


# Leak flux into a perfect sink, relative to diffusion without purge
def flux_ratio(pe):
    return pe / np.expm1(pe)


pe_flux = brentq(lambda pe: np.log(flux_ratio(pe) / target), 5, 30)
sink = 1e10
still_flux = solve_barrier(np.zeros(cells), 1.0, sink)[1]
for pe in (2.0, pe_density, pe_flux):
    purged_flux = solve_barrier(-pe * np.ones(cells), 1.0, sink)[1]
    assert close(purged_flux / still_flux, flux_ratio(pe), 1e-3)

# Example inputs: rough typical values
temperature = 573.0
torr = const.atm / 760
pressure = 760 * torr
barrier = 2e-3
gap = 0.2e-3
substrate_speed = 0.10
diameter_n2 = 0.37e-9
diameter_precursor = 0.65e-9
viscosity = 3e-5
precursor_pressure = 0.1 * torr
site_density = 3e18
mass_n2 = 2 * 14.007 * const.atomic_mass
mass_precursor = (69.723 + 6 * 12.011 + 15 * 1.008) * const.atomic_mass

# Hard-sphere diffusivity and an independent velocity-space friction integral
thermal_energy = const.k * temperature
reduced_mass = mass_n2 * mass_precursor / (mass_n2 + mass_precursor)
mean_diameter = (diameter_n2 + diameter_precursor) / 2


def diffusivity_at(gas_pressure):
    number_density = gas_pressure / thermal_energy
    return 3 / (8 * number_density * mean_diameter**2) * np.sqrt(
        thermal_energy / (2 * np.pi * reduced_mass))


diffusivity = diffusivity_at(pressure)
nodes, weights = np.polynomial.legendre.leggauss(160)
speed = 6 * (nodes + 1)[:, None]
speed_weight = 6 * weights[:, None]
cosine, cosine_weight = nodes[None, :], weights[None, :]
drift = 1e-3
shifted_maxwellian = np.exp(
    -(speed**2 - 2 * speed * drift * cosine + drift**2) / 2) / (2*np.pi)**1.5
friction_average = 2 * np.pi * np.sum(
    speed_weight * cosine_weight * speed**4 * cosine * shifted_maxwellian)
relative_speed_scale = np.sqrt(thermal_energy / reduced_mass)
friction_per_drift = (reduced_mass * pressure / thermal_energy * np.pi
                      * mean_diameter**2 * relative_speed_scale
                      * friction_average / drift)
assert close(thermal_energy / friction_per_drift, diffusivity, 1e-4)

# Required purge speed and standard flow for one barrier side, 1 cm wide
purge_speed = pe_density * diffusivity / barrier


def standard_flow(speed_value, gas_pressure):
    volume_rate = speed_value * gap * 0.01
    return (volume_rate * gas_pressure / const.atm
            * 273.15 / temperature * 60 * 1e6)


low_pressure = 76 * torr
low_pressure_speed = pe_density * diffusivity_at(low_pressure) / barrier

# Viscous flow between plates, lower wall dragging gas towards +x
pressure_drop = 12 * viscosity * purge_speed * barrier / gap**2
points = 401
step = gap / (points - 1)
matrix = np.eye(points)
for i in range(1, points - 1):
    matrix[i, i - 1:i + 2] = (1, -2, 1)
load = np.full(points, -pressure_drop / barrier / viscosity * step**2)
load[0], load[-1] = -substrate_speed, 0
flow = np.linalg.solve(matrix, load)
numeric_mean = np.sum((flow[1:] + flow[:-1]) / 2) / (points - 1)
net_speed = purge_speed - substrate_speed / 2
assert close(numeric_mean, net_speed, 1e-3)
dragged_density = np.exp(-net_speed * barrier / diffusivity)


# Upstream decay with the full velocity profile across the gap
def gap_decay(mean, wall, count=400):
    """Speeds in units D/h; returns the decay rate in units 1/h."""
    y = (np.arange(count) + 0.5) / count
    profile = -wall * (1 - y) + 6 * (mean + wall / 2) * y * (1 - y)
    diagonal = np.full(count, -2.0 * count**2)
    diagonal[[0, -1]] = -1.0 * count**2
    neighbour = np.full(count - 1, 1.0 * count**2)

    def balance(rate):
        top = eigvalsh_tridiagonal(
            diagonal - rate * profile, neighbour, select='i',
            select_range=(count - 1, count - 1))[0]
        return top / rate + rate

    return brentq(balance, 0.5 * mean, 1.2 * mean)


def shear_term(mean, wall):
    return (mean + wall / 2)**2 / 210 + wall**2 / 120


mean_scaled = purge_speed * gap / diffusivity
wall_scaled = substrate_speed * gap / diffusivity
# Leading-order law: slow flow tests the coefficient of the correction itself
slow_mean, slow_wall = 0.2 * mean_scaled, 0.2 * wall_scaled
slow_correction = slow_mean / gap_decay(slow_mean, slow_wall) - 1
assert close(slow_correction, shear_term(slow_mean, slow_wall), 0.03)
decay_scaled = gap_decay(mean_scaled, wall_scaled)
shear_correction = shear_term(mean_scaled, wall_scaled)
assert close(decay_scaled, mean_scaled / (1 + shear_correction), 0.01)
shear_density = np.exp(-decay_scaled * barrier / gap)

# Other limits of the estimate
larger_d_density = np.exp(-purge_speed * barrier / (1.2 * diffusivity))
free_path = thermal_energy / (np.sqrt(2) * np.pi * diameter_n2**2 * pressure)
precursor_density = precursor_pressure / thermal_energy
purged_leak = purge_speed * precursor_density / np.expm1(pe_density)
still_leak = diffusivity * precursor_density / barrier
coverage_factor = gap / substrate_speed / site_density

print(f"Pe for millionfold density drop: {pe_density:.4f}")
print(f"Finite-volume density ratio, sealed end: {sealed_density:.4e}")
print(f"Density ratio at inlet of split purge: {split_density:.4e}")
print(f"Sink flux ratio at the density criterion: {flux_ratio(pe_density):.3e}")
print(f"Pe for millionfold sink-flux reduction: {pe_flux:.3f}")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input pressure: {pressure / torr:.0f} Torr")
print(f"Input barrier length: {barrier * 1e3:.1f} mm")
print(f"Input gap height: {gap * 1e3:.1f} mm")
print(f"Input substrate speed: {substrate_speed * 100:.0f} cm/s")
print(f"Input nitrogen diameter: {diameter_n2 * 1e9:.2f} nm")
print(f"Input triethylgallium diameter: {diameter_precursor * 1e9:.2f} nm")
print(f"Input gas viscosity: {viscosity:.1e} Pa s")
print(f"Input precursor pressure: {precursor_pressure / torr:.1f} Torr")
print(f"Input site density: {site_density / 1e4:.1e} cm^-2")
print(f"Nitrogen mass: {mass_n2 / const.atomic_mass:.3f} u")
print(f"Triethylgallium mass: {mass_precursor / const.atomic_mass:.3f} u")
print(f"Reduced mass: {reduced_mass / const.atomic_mass:.2f} u")
print(f"Mean collision diameter: {mean_diameter * 1e9:.2f} nm")
print(f"Gas number density: {pressure / thermal_energy / 1e6:.3e} cm^-3")
print(f"Diffusivity: {diffusivity * 1e4:.3f} cm^2/s")
print(f"Required net purge speed: {purge_speed * 100:.2f} cm/s")
print(f"Density decay length D/v: {diffusivity / purge_speed * 1e3:.3f} mm")
print(f"Speed for sink-flux criterion: "
      f"{pe_flux * diffusivity / barrier * 100:.2f} cm/s")
print(f"Purge flow per side, 1 cm width: "
      f"{standard_flow(purge_speed, pressure):.2f} sccm")
print(f"Lower comparison pressure: {low_pressure / torr:.0f} Torr")
print(f"Required speed at lower pressure: {low_pressure_speed * 100:.1f} cm/s")
print(f"Purge flow at lower pressure, 1 cm width: "
      f"{standard_flow(low_pressure_speed, low_pressure):.2f} sccm")
print(f"Net speed with drag, fixed pressure drop: {net_speed * 100:.2f} cm/s")
print(f"Pe with drag: {net_speed * barrier / diffusivity:.2f}")
print(f"Density ratio with drag: {dragged_density:.2e}")
print(f"Speed before drag that restores the target: "
      f"{(purge_speed + substrate_speed / 2) * 100:.2f} cm/s")
print(f"Profile correction S, leading order: {shear_correction:.4f}")
print(f"Decay exponent with full profile: {decay_scaled * barrier / gap:.3f}")
print(f"Density ratio with full profile, fixed net flow: {shear_density:.2e}")
print(f"Density ratio if D is 20% larger: {larger_d_density:.2e}")
print(f"Purge pressure drop (stall pressure): {pressure_drop / torr:.4f} Torr")
print(f"Pressure drop / gas pressure: {pressure_drop / pressure:.1e}")
print(f"Nitrogen mean free path: {free_path * 1e9:.0f} nm")
print(f"Mean free path / gap: {free_path / gap:.1e}")
print(f"Precursor density in its zone: {precursor_density / 1e6:.2e} cm^-3")
print(f"Leak flux with purge, perfect sink: {purged_leak / 1e4:.2e} cm^-2 s^-1")
print(f"Leak flux by diffusion, no purge: {still_leak / 1e4:.2e} cm^-2 s^-1")
print(f"Leak per pass with purge: {purged_leak * coverage_factor:.2e} monolayer")
print(f"Leak per pass, diffusion without purge: "
      f"{still_leak * coverage_factor:.2e} monolayer")
print("every check passed")
```

Output:

```
Pe for millionfold density drop: 13.8155
Finite-volume density ratio, sealed end: 9.9999e-07
Density ratio at inlet of split purge: 4.9999e-07
Sink flux ratio at the density criterion: 1.382e-05
Pe for millionfold sink-flux reduction: 16.627
Input temperature: 573 K
Input pressure: 760 Torr
Input barrier length: 2.0 mm
Input gap height: 0.2 mm
Input substrate speed: 10 cm/s
Input nitrogen diameter: 0.37 nm
Input triethylgallium diameter: 0.65 nm
Input gas viscosity: 3.0e-05 Pa s
Input precursor pressure: 0.1 Torr
Input site density: 3.0e+14 cm^-2
Nitrogen mass: 28.014 u
Triethylgallium mass: 156.909 u
Reduced mass: 23.77 u
Mean collision diameter: 0.51 nm
Gas number density: 1.281e+19 cm^-3
Diffusivity: 0.201 cm^2/s
Required net purge speed: 13.89 cm/s
Density decay length D/v: 0.145 mm
Speed for sink-flux criterion: 16.71 cm/s
Purge flow per side, 1 cm width: 7.94 sccm
Lower comparison pressure: 76 Torr
Required speed at lower pressure: 138.9 cm/s
Purge flow at lower pressure, 1 cm width: 7.94 sccm
Net speed with drag, fixed pressure drop: 8.89 cm/s
Pe with drag: 8.84
Density ratio with drag: 1.45e-04
Speed before drag that restores the target: 18.89 cm/s
Profile correction S, leading order: 0.0251
Decay exponent with full profile: 13.462
Density ratio with full profile, fixed net flow: 1.42e-06
Density ratio if D is 20% larger: 1.00e-05
Purge pressure drop (stall pressure): 0.0188 Torr
Pressure drop / gas pressure: 2.5e-05
Nitrogen mean free path: 128 nm
Mean free path / gap: 6.4e-04
Precursor density in its zone: 1.69e+15 cm^-3
Leak flux with purge, perfect sink: 2.34e+10 cm^-2 s^-1
Leak flux by diffusion, no purge: 1.69e+15 cm^-2 s^-1
Leak per pass with purge: 1.56e-07 monolayer
Leak per pass, diffusion without purge: 1.13e-02 monolayer
every check passed
```
